# Floor potential of an insulating trench under ions of uniform energy: a numerical check

```python
"""Floor potential of an insulating trench under normally incident ions.

Result under test: V* = E2 - r*(E2 - E1), for 0 < r < 1.
E1, E2: limits of the uniform ion energy distribution at the trench mouth (eV)
r: electron flux landing on the floor / ion flux aimed at the floor
V*: floor potential relative to the mouth (V), at which the net current is zero
Trajectory units: ion mass 1, charge 1, energy in eV, length in trench widths
(or in trench depths for the one-dimensional flights).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

# Round model parameters
E1, E2, r = 20.0, 70.0, 0.4
width_nm, depth_nm, film_nm = 500.0, 1000.0, 500.0
permittivity = 4.0
ion_flux = 1e16            # per cm2 per s
electron_T, ion_T = 4.0, 0.05   # eV
ion_mass_u = 40.0
pressure_mTorr, gas_K, cross_section = 10.0, 300.0, 1e-14   # cm2
barrier_eV, tunnel_mass = 3.0, 0.5
supply_flux = 1e31         # generous electron supply, per cm2 per s
breakdown = 10.0           # rough, MV/cm

D = E2 - E1
aspect = depth_nm / width_nm
V_star = E2 - r * D


def fly_1d(V, slope, count=2000, dt=1e-3):
    """Fly ions through V*g(s), s = depth fraction, slope = dg/ds.
    Return landed fraction and mean landing energy."""
    energy = E1 + D * (np.arange(count) + 0.5) / count
    s, v = np.zeros(count), np.sqrt(2 * energy)
    landed, energy_sum = 0, 0.0
    for _ in range(8000):
        v = v - 0.5 * dt * V * slope(s)
        s = s + dt * v
        v = v - 0.5 * dt * V * slope(s)
        hit = s >= 1
        if hit.any():
            landed += int(hit.sum())
            # remove the small overshoot beyond the floor
            energy_sum += np.sum(0.5 * v[hit]**2
                                 + V * slope(s[hit]) * (s[hit] - 1))
        keep = (s > 0) & ~hit
        s, v = s[keep], v[keep]
        if s.size == 0:
            break
    assert s.size == 0
    return landed / count, energy_sum / max(landed, 1)


def balance(fraction, ratio, low, high, steps=14):
    """Bisect for the potential where the landed fraction equals ratio."""
    for _ in range(steps):
        middle = 0.5 * (low + high)
        if fraction(middle) > ratio:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def linear(s):
    return np.ones_like(s)


def quadratic(s):
    return 2 * s


def humped(s):             # g = 3s - 2s^2, with maximum 1.125 inside
    return 3 - 4 * s


# Balance found from Newtonian flights, for two profiles and three ratios
flight_V = {}
for name, profile in (("linear", linear), ("quadratic", quadratic)):
    for ratio in (0.15, r, 0.8):
        found = balance(lambda V: fly_1d(V, profile)[0], ratio, 0.0, 80.0)
        assert abs(found - (E2 - ratio * D)) < 0.06   # energy grid 0.025 eV
        flight_V[name, ratio] = found
landed_star, mean_landing = fly_1d(V_star, quadratic)
assert abs(mean_landing - r * D / 2) < 0.1
humped_fraction = fly_1d(V_star, humped)[0]
assert abs(humped_fraction - (E2 - 1.125 * V_star) / D) < 0.003
assert humped_fraction < r - 0.05    # an interior barrier spoils the balance

# Charging of the floor through the parallel-plate film capacitance.
# Fringing fields are left out. The floor is a strip as wide as the film is
# thick, so they would raise the capacitance, and with it the charge and the
# times below, about two to three times. V* does not depend on it.
cap = permittivity * const.epsilon_0 * 0.01 / (film_nm * 1e-7)   # F/cm2
J = const.e * ion_flux                                          # A/cm2
t_linear = cap * E1 / (J * (1 - r))
tau = cap * D / J
t99 = t_linear + tau * np.log((V_star - E1) / (0.01 * V_star))


def charging(t, V):
    return J / cap * (np.clip((E2 - V) / D, 0, 1) - r)


run = solve_ivp(charging, (0, t99), [0.0], rtol=1e-8, atol=1e-8,
                max_step=t99 / 300)
assert abs(run.y[0, -1] - 0.99 * V_star) < 0.01
above = solve_ivp(charging, (0, 12 * tau), [E2 + 5], rtol=1e-8,
                  atol=1e-8, max_step=tau / 50)
assert abs(above.y[0, -1] - V_star) < 0.01

# Random single-charge arrivals on isolated square patches of trench width,
# with parallel-plate capacitance. Fringing fields would raise it about 3.7
# times for a patch with vacuum above, which divides the step per charge by
# that factor and lowers the fluctuation to about 0.22 V.
patch_C = cap * (width_nm * 1e-7)**2
kick = const.e / patch_C
sigma = np.sqrt(r * D * kick)
rng = np.random.default_rng(7)
patch_V = np.zeros(2000)
electron_share = r / (1 + r)
for _ in range(60000):
    u = rng.random(patch_V.size)
    ion_energy = E1 + D * (u - electron_share) / (1 - electron_share)
    patch_V += kick * np.where(u < electron_share, -1.0, ion_energy > patch_V)
mc_mean, mc_sigma = patch_V.mean(), patch_V.std()
assert abs(mc_mean - V_star) < 0.08     # sampling error and residual transient
assert abs(mc_sigma / sigma - 1) < 0.08  # sampling error near 2 percent


# Sidewall deflection: walls at zero, equipotential floor at V
def trench_phi(x, z, V):
    return 2 * V / np.pi * np.arctan2(np.sin(np.pi * x), np.sinh(np.pi * z))


def trench_force(x, z, V):
    sn, sh = np.sin(np.pi * x), np.sinh(np.pi * z)
    bottom = sn**2 + sh**2
    return (-2 * V * np.cos(np.pi * x) * sh / bottom,
            2 * V * sn * np.cosh(np.pi * z) / bottom)


h, px, pz = 1e-3, 0.3, 0.4
around = [trench_phi(px + h, pz, 1.0), trench_phi(px - h, pz, 1.0),
          trench_phi(px, pz + h, 1.0), trench_phi(px, pz - h, 1.0)]
assert abs(sum(around) - 4 * trench_phi(px, pz, 1.0)) / h**2 < 1e-3
fx, fz = trench_force(px, pz, 1.0)
assert abs(fx + (around[0] - around[1]) / (2 * h)) < 1e-4
assert abs(fz + (around[2] - around[3]) / (2 * h)) < 1e-4
assert abs(trench_phi(0.3, 1e-9, 1.0) - 1) < 1e-6
assert abs(trench_phi(0.0, 0.4, 1.0)) < 1e-12


def fly_2d(V, dt=5e-4, n=40):
    """Fraction of ions, uniform in position and energy, reaching the floor."""
    grid = (np.arange(n) + 0.5) / n
    x, energy = [a.ravel() for a in np.meshgrid(0.5 * grid, E1 + D * grid)]
    z = np.full(x.size, aspect)
    vx = np.zeros(x.size)
    vz = -np.sqrt(2 * (energy - trench_phi(x, z, V)))
    ax, az = trench_force(x, z, V)
    landed = 0
    for _ in range(int(4 / dt)):
        vx, vz = vx + 0.5 * dt * ax, vz + 0.5 * dt * az
        x, z = x + dt * vx, z + dt * vz
        inside = (x > 0) & (x < 1)
        landed += int(np.sum(inside & (z <= 0)))
        keep = inside & (z > 0) & (z <= aspect)
        x, z, vx, vz = x[keep], z[keep], vx[keep], vz[keep]
        if x.size == 0:
            break
        ax, az = trench_force(x, z, V)
        vx, vz = vx + 0.5 * dt * ax, vz + 0.5 * dt * az
    assert x.size == 0
    return landed / n**2


wall_fraction = fly_2d(V_star)
assert abs(fly_2d(V_star, dt=2.5e-4) - wall_fraction) < 0.01
wall_V = balance(fly_2d, r, 0.0, E2, steps=12)


# Thermal sideways motion in a uniform trench field with absorbing walls
def strip_hit(spread):
    """Chance to stay within the width, for Gaussian sideways rms spread."""
    return (erf(1 / (spread * np.sqrt(2)))
            + spread * np.sqrt(2 / np.pi) * np.expm1(-0.5 / spread**2))


def electron_ratio(V):
    """Floor share of a Maxwellian electron flux entering the mouth."""
    def integrand(y):
        axial = electron_T * y * y
        time = 2 * aspect / (np.sqrt(2 * axial) + np.sqrt(2 * (axial + V)))
        return 2 * y * np.exp(-y * y) * strip_hit(np.sqrt(electron_T) * time)
    return quad(integrand, 0, 7, limit=200)[0]


shading = electron_ratio(0.0)
assert abs(shading - (np.sqrt(1 + aspect**2) - aspect)) < 1e-5
assisted = electron_ratio(V_star)
self_V = brentq(lambda V: V - E2 + D * electron_ratio(V), E1, E2)
self_r = electron_ratio(self_V)


def warm_ion_fraction(V):
    def integrand(E):
        time = 2 * aspect / (np.sqrt(2 * E) + np.sqrt(2 * max(E - V, 0.0)))
        return strip_hit(np.sqrt(ion_T) * time) / D
    return quad(integrand, V, E2)[0]


warm_V = brentq(lambda V: warm_ion_fraction(V) - r, E1, E2 - 0.1)

# Arcsine energy distribution over the same range
phase = 2 * np.pi * (np.arange(200000) + 0.5) / 200000
arcsine_V = np.quantile(0.5 * (E1 + E2) + 0.5 * D * np.sin(phase), 1 - r)
assert abs(arcsine_V - 0.5 * (E1 + E2) - 0.5 * D * np.cos(np.pi * r)) < 0.01

# Film, gas and space charge
field = V_star / (film_nm * 1e-7)                  # V/cm
barrier_width = barrier_eV / (field * 100)         # m
kappa = np.sqrt(2 * tunnel_mass * const.m_e * barrier_eV * const.e) / const.hbar
exponent = 2 * kappa * barrier_width * quad(lambda u: np.sqrt(1 - u), 0, 1)[0]
log_tunnel = np.log10(supply_flux / ion_flux) - exponent / np.log(10)
leak_resistivity = field / (0.01 * J)
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K) * 1e-6
free_path = 1 / (gas_density * cross_section)      # cm
collision = -np.expm1(-2 * depth_nm * 1e-7 / free_path)
slowest = np.sqrt(2 * E1 * const.e / (ion_mass_u * const.atomic_mass))
depth_m = depth_nm * 1e-9
ion_sheet = ion_flux * 1e4 * 4 * depth_m / slowest   # bound, per m2
space_V = const.e * ion_sheet * depth_m / const.epsilon_0
gap_share = (1 / depth_nm) / (permittivity / film_nm)
assert field * 1e-6 < breakdown and log_tunnel < -10
assert collision < 0.01 and space_V < 0.01

hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Ion energy range: {E1:.0f} to {E2:.0f} eV; width {D:.0f} eV")
print(f"Electron-to-ion flux ratio r: {r:.2f}")
print(f"Trench width, depth: {width_nm:.0f}, {depth_nm:.0f} nm")
print(f"Film thickness: {film_nm:.0f} nm; permittivity {permittivity:.1f}")
print(f"Ion flux: {ion_flux:.1e} per cm2 per s")
print(f"Ion current density: {J*1e3:.3f} mA/cm2")
print(f"FLOOR POTENTIAL V*: {V_star:.2f} V = {V_star/hartree:.4f} a.u.")
print(f"Rejected ion fraction: {1-landed_star:.3f}")
print(f"V* from flights, linear profile: {flight_V['linear', r]:.2f} V")
print(f"V* from flights, quadratic profile: {flight_V['quadratic', r]:.2f} V")
for ratio in (0.15, 0.8):
    print(f"Flights at r={ratio:.2f}: {flight_V['linear', ratio]:.2f} V;"
          f" formula {E2-ratio*D:.2f} V")
print(f"Mean landing energy from flights: {mean_landing:.2f} eV")
print(f"Landed fraction with interior barrier: {humped_fraction:.3f}")
print(f"Height of that barrier: {1.125*V_star:.2f} V")
print(f"Film capacitance, no fringing: {cap*1e9:.3f} nF/cm2")
print(f"Film charge at V*, no fringing: {cap*V_star*1e6:.3f} uC/cm2")
print(f"End of linear rise, no fringing: {t_linear*1e3:.3f} ms")
print(f"Relaxation time, no fringing: {tau*1e3:.3f} ms")
print(f"Time to 99 percent of V*, no fringing: {t99*1e3:.3f} ms")
print(f"Integrated potential at that time: {run.y[0, -1]:.3f} V")
print(f"Potential step per charge on patch, no fringing: {kick*1e3:.2f} mV")
print(f"Patch fluctuation, formula, no fringing: {sigma:.3f} V")
print(f"Patch fluctuation, simulated, no fringing: {mc_sigma:.3f} V")
print(f"Patch mean, simulated: {mc_mean:.2f} V")
print(f"Change of V* for r larger by 0.1: {-0.1*D:.2f} V")
print("Neglected effects, each taken alone:")
print(f"Electron temperature: {electron_T:.1f} eV")
print(f"Electron ratio, shading only: {shading:.3f}")
print(f"Electron ratio with trench field at V*: {assisted:.3f}")
print(f"Self-consistent ratio: {self_r:.3f}")
print(f"Self-consistent floor potential: {self_V:.2f} V")
print(f"Zero-potential walls, landed fraction at V*: {wall_fraction:.3f}")
print(f"Zero-potential walls, balancing potential: {wall_V:.1f} V")
print(f"Ion transverse temperature: {ion_T:.2f} eV")
print(f"Balancing potential with warm ions: {warm_V:.2f} V")
print(f"Balancing potential, arcsine energies: {arcsine_V:.2f} V")
print(f"Film field: {field*1e-6:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown:.0f} MV/cm")
print(f"Tunnel barrier: {barrier_eV:.1f} eV; mass {tunnel_mass:.1f} m_e")
print(f"Electron supply for tunnelling: {supply_flux:.0e} per cm2 per s")
print(f"log10(tunnelling flux / ion flux): {log_tunnel:.0f}")
print(f"Resistivity for 1 percent leakage: {leak_resistivity:.1e} ohm cm")
print(f"Change of V* for that leakage: {-0.01*D:.2f} V")
print(f"Gas: {pressure_mTorr:.0f} mTorr, {gas_K:.0f} K")
print(f"Collision cross-section: {cross_section:.0e} cm2")
print(f"Ion mean free path: {free_path:.2f} cm")
print(f"Collision probability, down and back: {collision:.1e}")
print(f"Ion mass for space charge: {ion_mass_u:.0f} u")
print(f"Bound on ion space-charge potential: {space_V*1e3:.2f} mV")
print(f"Trench-gap / film capacitance, no fringing: {gap_share:.3f}")
print("all tests passed")
```

Printed output:

```
Ion energy range: 20 to 70 eV; width 50 eV
Electron-to-ion flux ratio r: 0.40
Trench width, depth: 500, 1000 nm
Film thickness: 500 nm; permittivity 4.0
Ion flux: 1.0e+16 per cm2 per s
Ion current density: 1.602 mA/cm2
FLOOR POTENTIAL V*: 50.00 V = 1.8375 a.u.
Rejected ion fraction: 0.600
V* from flights, linear profile: 49.99 V
V* from flights, quadratic profile: 49.99 V
Flights at r=0.15: 62.49 V; formula 62.50 V
Flights at r=0.80: 29.99 V; formula 30.00 V
Mean landing energy from flights: 10.00 eV
Landed fraction with interior barrier: 0.275
Height of that barrier: 56.25 V
Film capacitance, no fringing: 7.083 nF/cm2
Film charge at V*, no fringing: 0.354 uC/cm2
End of linear rise, no fringing: 0.147 ms
Relaxation time, no fringing: 0.221 ms
Time to 99 percent of V*, no fringing: 1.052 ms
Integrated potential at that time: 49.500 V
Potential step per charge on patch, no fringing: 9.05 mV
Patch fluctuation, formula, no fringing: 0.425 V
Patch fluctuation, simulated, no fringing: 0.428 V
Patch mean, simulated: 49.98 V
Change of V* for r larger by 0.1: -5.00 V
Neglected effects, each taken alone:
Electron temperature: 4.0 eV
Electron ratio, shading only: 0.236
Electron ratio with trench field at V*: 0.530
Self-consistent ratio: 0.514
Self-consistent floor potential: 44.31 V
Zero-potential walls, landed fraction at V*: 0.165
Zero-potential walls, balancing potential: 34.8 V
Ion transverse temperature: 0.05 eV
Balancing potential with warm ions: 48.99 V
Balancing potential, arcsine energies: 52.73 V
Film field: 1.00 MV/cm
Rough breakdown field: 10 MV/cm
Tunnel barrier: 3.0 eV; mass 0.5 m_e
Electron supply for tunnelling: 1e+31 per cm2 per s
log10(tunnelling flux / ion flux): -94
Resistivity for 1 percent leakage: 6.2e+10 ohm cm
Change of V* for that leakage: -0.50 V
Gas: 10 mTorr, 300 K
Collision cross-section: 1e-14 cm2
Ion mean free path: 0.31 cm
Collision probability, down and back: 6.4e-04
Ion mass for space charge: 40 u
Bound on ion space-charge potential: 0.74 mV
Trench-gap / film capacitance, no fringing: 0.125
all tests passed
```
